Why 2p, 3d and 4f shells are compact: the missing Pauli repulsion

**What goes wrong without the Pauli part**

Suppose that the 2p electrons of silicon are removed from a calculation as inert core, while the outer p electron keeps the local potential of the full atom. Its lowest p state then lies at −3.515 hartree with a mean radius of 0.54 bohr. The 3p electron that was wanted lies at −0.153 hartree with a mean radius of 2.79 bohr. What has been lost is the requirement that 3p be orthogonal to 2p.

The shells 2p, 3d and 4f never had this requirement, because no inner shell has the same l. They are the first shells of their angular momentum, and their compactness is called the primogenic effect. Compact means here: small compared with the state that a filled inner shell of equal l would enforce in the same potential. Rewriting orthogonality as a repulsive potential, the Pauli part of a pseudopotential, gives the effect a size.

**Setting**

Hartree atomic units are used. An orbital is u(r)/r times a spherical harmonic, with ∫u² dr = 1. All shells of a given l share one radial Hamiltonian,

h = −½ d²/dr² + V(r), V(r) = l(l+1)/(2r²) + v(r),

where v is local and approaches −Z/r at the nucleus. This covers Kohn–Sham theory for a spherically averaged atom with a local potential, without relativity. Let u_c be the first shell of given l and u_v the second, with energies ε_c < ε_v and Δ = ε_v − ε_c.

By the oscillation theorem u_c has no node and u_v has one, at r₀. Take u_c positive, and u_v positive outside r₀. The node is needed for orthogonality: two functions without sign changes cannot have zero overlap.

**From orthogonality to a repulsive potential**

Mix some core function into the valence function, φ = u_v + a u_c. Then

hφ = ε_v u_v + a ε_c u_c = ε_v φ − aΔ u_c.

Moving the last term to the left gives

(h + w)φ = ε_v φ, w = aΔ u_c/φ.

The nonlocal operator Δ|u_c⟩⟨u_c| acts on φ in the same way, since ⟨u_c|φ⟩ = a. Its expectation value in u_v itself is zero, so the repulsion has to be read from φ. For a first shell there is no u_c, and no such term.

The sign and shape of w follow from the ratio q = u_v/u_c. Define W = u_c u_v′ − u_v u_c′, so that q′ = W/u_c². The radial equations read u″ = 2(V − ε)u, hence

W′ = u_c u_v″ − u_v u_c″ = −2Δ u_c u_v.

W vanishes at the origin, and therefore

q′ = −(2Δ/u_c²) ∫₀^r u_c u_v dt.

The integrand is negative up to r₀ and positive beyond, and the integral over all r is zero by orthogonality. The partial integral is thus negative at every finite r > 0, and q increases throughout.

Since φ = u_c(a + q), φ has no node for r > 0 provided a ≥ −q(0). The smallest such value, a = −q(0), is adopted here. It gives

w = Δ/(1 + q/a),

which is positive and strictly decreasing. At the node of u_v, where q = 0, w equals Δ. A larger a would give another w, finite at the nucleus, with the same eigenvalue. The gap Δ is therefore independent of the convention, while the shape of w is not.

**How strong the barrier is at the nucleus**

Both functions start as r^(l+1). With u_c ≈ A r^(l+1) and u_v ≈ −a u_c,

∫₀^r u_c u_v dt ≈ −a A² r^(2l+3)/(2l+3).

Inserting this into q′ gives q′ ≈ 2aΔ r/(2l+3), and integration from q(0) = −a gives

1 + q/a ≈ Δ r²/(2l+3).

The gap cancels in w:

w → (2l+3)/r² as r → 0.

Added to the centrifugal term this is

l(l+1)/2 + (2l+3) = (l² + 5l + 6)/2 = (l+2)(l+3)/2,

the coefficient that belongs to angular momentum l+2. Close to the nucleus, the pseudo-orbital φ of the second p shell is kept out like an f electron, while the first p shell meets the ordinary p barrier. This holds for φ with the smallest a; the true function u_v still starts as r^(l+1). The statement is a limit, with relative corrections of order Zr.

**Why the repulsion expands the shell**

Replace w by s·w and let s grow from 0 to 1. The ground state f of h + s·w starts as u_c. It ends as φ, normalized, because φ is a nodeless eigenfunction and hence the ground state. By the Hellmann–Feynman theorem dE/ds = ⟨w⟩, so

Δ = ∫₀¹ ⟨w⟩_s ds.

For the density, let g = (∂f/∂s)/f. Differentiating f″ = 2(V + s·w − E)f with respect to s gives

(∂f/∂s)″ = 2(V + s·w − E)(∂f/∂s) + 2(w − ⟨w⟩)f.

Now f²g′ = f(∂f/∂s)′ − (∂f/∂s)f′. In its derivative the terms with V cancel, which leaves (f²g′)′ = 2f²(w − ⟨w⟩), or

f²g′ = 2 ∫₀^r f²(w − ⟨w⟩) dt.

Because w decreases, the integrand is first positive and then negative, and its full integral is zero. The right side is positive at finite r, so g increases with r.

Normalization requires ∫f²g dr = 0, so g changes sign at some radius r₁. For any increasing function F with finite averages,

d⟨F⟩/ds = 2∫f²g F dr = 2∫f²g [F(r) − F(r₁)] dr > 0,

since both factors change sign together at r₁. Thus ⟨r⟩ and ⟨r²⟩ grow, and ⟨1/r⟩ falls. Taking F = −w shows that ⟨w⟩ falls as well: the first part of the repulsion costs the most energy.

**How large: silicon**

The atom was solved self-consistently in the local density approximation (Slater exchange, VWN correlation), spherical, spin-unpolarized and nonrelativistic. For p electrons Δ = −0.1533 + 3.5149 = 3.3616 hartree, or 91.5 eV. The mean radius is 0.539 bohr (0.285 Å) for 2p and 2.792 bohr (1.478 Å) for 3p, a ratio of 5.18.

With the smallest a, the repulsion w that 2p exerts on 3p nearly cancels the attraction v around 0.5 bohr. Closer to the nucleus it exceeds the attraction, and farther out it is weaker. A larger a would give a smaller w everywhere inside the node of 3p, so the cancellation depends on this choice. Energies are in hartree:

r = 0.25 bohr: v = −30.78, w = 54.88, sum 24.10
r = 0.50 bohr: v = −9.95, w = 9.50, sum −0.45
r = 1.00 bohr: v = −2.83, w = 1.15, sum −1.68
r = 2.00 bohr: v = −0.75, w = 0.07, sum −0.68

The centrifugal term, 4.00 hartree at 0.50 bohr, comes on top for both shells. There 2p has a total of −9.95 + 4.00 = −5.95 hartree, and the 3p pseudo-orbital has +3.55 hartree. At 2 bohr w has dropped to about a quarter of the centrifugal term. At 0.10 bohr w is 429 hartree, 14% below the limiting form 5/r² = 500 hartree.

Switching w on gives

s = 0: E = −3.515 hartree, ⟨r⟩ = 0.54 bohr
s = 0.25: E = −0.778 hartree, ⟨r⟩ = 1.19 bohr
s = 0.50: E = −0.347 hartree, ⟨r⟩ = 1.82 bohr
s = 1: E = −0.153 hartree, ⟨r⟩ = 2.73 bohr

The first quarter of the repulsion accounts for 2.737/3.362 = 81% of the energy rise, but for only 30% of the growth in radius. The last radius belongs to φ. The true 3p function has 2.79 bohr; this small further increase is a numerical finding, which the proof above does not cover. Nor is the true second shell larger than the first in every potential. If the centrifugal barrier separates an inner from an outer well, the first state can lie in the outer well and the second in the inner one.

The Pauli energy left in φ is much smaller than Δ. The integral of (u_v + a u_c)² is 1 + a², and ∫φ²w dr = aΔ∫u_c φ dr = a²Δ, so for normalized φ

⟨w⟩ = Δ a²/(1 + a²).

With a = 0.2332 this is 3.3616 × 0.0544/1.0544 = 0.173 hartree. The remaining 3.188 hartree is binding lost in h itself, because the electron has moved away from the nucleus.

In the same atom ⟨r⟩ of 2p is 0.94 times that of 2s, whereas 3p is 1.29 times as large as 3s. The first number fits the picture: 2s is pushed out by 1s, and 2p by no inner p shell. The change between the two ratios also contains screening and the two inner s shells below 3s, so it illustrates the effect without isolating it.

**The d and f shells**

In a pure Coulomb potential ⟨r⟩ = [3n² − l(l+1)]/(2Z). The first shell, n = l+1, has the numerator (l+1)(2l+3), and the second, n = l+2, has (l+4)(2l+3). Their ratio is

⟨r⟩_second/⟨r⟩_first = (l+4)/(l+1),

that is 2.5, 2 and 1.75 for p, d and f. Without screening, this ratio falls with growing l, although the difference of the two radii, 3(2l+3)/(2Z), grows.

Screening can make the f shell an exception. Take the model v = −[z + (Z−z)e^(−r/d)]/r with Z = 60, z = 4 and d = 0.35 bohr, which stands for no particular element:

2p to 3p: 0.085 to 0.228 bohr, ratio 2.67
3d to 4d: 0.193 to 0.472 bohr, ratio 2.45
4f to 5f: 0.425 to 4.05 bohr, ratio 9.5

The 4f shell sits in the steep inner region: at its mean radius the effective charge, defined as −r·v, is 4 + 56·e^(−0.425/0.35) ≈ 21. The 5f shell lies more than eleven screening lengths out, where the attraction is that of charge 4. Its energy, −0.523 hartree, is close to the −z²/(2n²) = −0.5 hartree of the lowest f level, n = 4, of a bare charge 4. In this potential the second f state no longer finds room inside, and the Pauli repulsion expels it almost completely. Its residual ⟨w⟩ is a mere 0.021 hartree, so a small Pauli energy in φ does not mean a small effect on size.

Compact does not mean tightly bound, either. Among the n = 4 shells of the model, 4f has the smallest mean radius (0.425 bohr, against 0.508 bohr for 4s) and also the weakest binding (−8.96 against −19.40 hartree). The order of the radii alone proves little, since Coulomb orbitals of equal n also shrink with l.

**What to do about it**

When inner shells are removed while v is kept, the potential constructed here depends on l. It has a Pauli part for each l present in the core and none for the others. With a silicon core of 1s, 2s and 2p, the p channel carries the part derived here and the d channel carries none. In the s channel 3s is a third shell, and mixing in both 1s and 2s gives a part with two terms.

A valence shell that is the first of its l keeps the full attraction. If it is bound in the inner region, like the 4f shell of the model, its orbital must be resolved on a short length scale; a first shell held in the outer, screened region is diffuse all the same. For functions of similar shape the plane-wave cutoff energy grows as the inverse square of the length. The silicon radii 2.73 bohr (φ) and 0.54 bohr (2p) differ by a factor of 5.1, whose square is 26. This does not predict the ratio of the cutoffs, because the shapes differ: near the nucleus u starts as r² for 2p and as r⁴ for φ. The actual ratio also depends on the accuracy demanded. Smoothing the orbital inside a matching radius lowers the demand.

To compare shells, quote Δ and the radii of the true orbitals u_c and u_v. Values of w and ⟨w⟩, and the radius of φ, are meaningful only together with the choice of a.

The argument has limits. With nonlocal exchange, or a potential that differs from orbital to orbital, the two shells no longer share one local v, and the step to W′ fails. A third shell has two inner partners; if both are mixed in, its Pauli part is a sum of two terms, for which monotonic decrease has not been shown here. The potential was held fixed, whereas a real atom relaxes when a shell changes size. Quantitative work on heavy elements also needs the relativistic terms omitted here.

The numerical output below lists the computed values; the remaining numbers in the text follow from them by simple arithmetic. The tests behind it include the sign and monotonic decrease of w, direct diagonalization with w, and the switching integral, which returns 3.3616 hartree for silicon.

Values computed for the example and the checks

```
Coulomb check, r^2*w at r = 1e-5 bohr, l=0..3: 3.0000 5.0000 7.0000 9.0000
Si LDA total energy: -288.1984 hartree; virial residual -6.6e-10 hartree
Si 1s: energy -65.1844 hartree, <r> 0.1120 bohr
Si 2s: energy -5.0751 hartree, <r> 0.5725 bohr
Si 3s: energy -0.3981 hartree, <r> 2.1630 bohr
Si 2p: energy -3.5149 hartree, <r> 0.5392 bohr
Si 3p: energy -0.1533 hartree, <r> 2.7921 bohr
Si <r> ratios: 2p/2s 0.942, 3p/3s 1.291, 3p/2p 5.178
Si 1s on 2s: gap 60.1094 hartree, a 0.2651, node 0.153 bohr
   <w> in phi 3.9477 hartree, <r> of phi 0.5596 bohr
Si 2p on 3p: gap 3.3616 hartree, a 0.2332, node 0.718 bohr
   <w> in phi 0.1734 hartree, <r> of phi 2.7332 bohr
Si 3p: r (bohr), Pauli w, centrifugal term, v (hartree)
   0.10  428.9629  100.0000  -106.8764
   0.25  54.8804  16.0000  -30.7820
   0.50  9.5019  4.0000  -9.9543
   1.00  1.1515  1.0000  -2.8349
   2.00  0.0651  0.2500  -0.7500
Si path 2p -> 3p pseudo-orbital: s, energy (hartree), <r> (bohr)
   0.00  -3.5149  0.5392
   0.25  -0.7775  1.1913
   0.50  -0.3467  1.8223
   0.75  -0.2136  2.3277
   1.00  -0.1533  2.7332
Si switching integral of <w>: 3.3616 hartree
Si 2p-3p gap: 91.48 eV
Si <r>: 2p 0.285 angstrom, 3p 1.478 angstrom
Model: Z 60, tail charge 4, screening length 0.35 bohr
Model 2p, 3p: energies -307.5431, -79.7940 hartree
   <r> 0.0852, 0.2278 bohr; ratio 2.674; <r> of phi 0.2197 bohr
   a 0.5443, <w> in phi 52.0552 hartree, node 0.103 bohr
Model 3d, 4d: energies -74.6884, -14.3772 hartree
   <r> 0.1927, 0.4720 bohr; ratio 2.450; <r> of phi 0.4507 bohr
   a 0.5884, <w> in phi 15.5113 hartree, node 0.227 bohr
Model 4f, 5f: energies -8.9552, -0.5230 hartree
   <r> 0.4251, 4.0452 bohr; ratio 9.517; <r> of phi 4.0379 bohr
   a 0.0502, <w> in phi 0.0212 hartree, node 0.545 bohr
Model 4s: energy -19.4039 hartree, <r> 0.5078 bohr
Model 4p: energy -17.7623 hartree, <r> 0.4967 bohr
Model 4d: energy -14.3772 hartree, <r> 0.4720 bohr
Model 4f: energy -8.9552 hartree, <r> 0.4251 bohr
```
